\section*{Why an implicit electrolyte makes a charged periodic slab well defined}

\section*{Question}

A metal slab in a periodic cell carries a net charge $Q$. In vacuum or in a pure dielectric its electrostatic energy diverges, and even the neutral slab has a chemical potential $\mu$ fixed only up to a constant. Why does an implicit electrolyte cure both defects, in what sense is the resulting zero of potential absolute, and how large are the effects?

\section*{Answer}

Hartree atomic units and Gaussian electrostatics are used. The solute charge is $\rho=n_+-n$, with $n$ the electron density, $Q=\int\rho\,d^3r$ over a cell of volume $V$, and an electron has energy $-\phi$. A fixed cavity function $0\le s(\mathbf r)\le1$ marks the liquid, and $\epsilon=1+(\epsilon_b-1)s\ge1$.

\subsection*{The defect without ions}

Poisson's equation is $\hat A_0\phi\equiv-\nabla\!\cdot\!\epsilon\nabla\phi=4\pi\rho$. Integrated over the cell, the left side becomes a flux through opposite faces, which cancels for periodic $\phi$. Hence $0=4\pi Q$, and no periodic solution exists for $Q\neq0$. Also $\hat A_0\cdot1=0$, so for $Q=0$ any constant may be added to $\phi$. The two defects are one fact: the constant function, the $G=0$ plane wave, is a null vector of the symmetric operator $\hat A_0$. For uniform $\epsilon$ this is the pole of $4\pi/\epsilon G^2$.

Dropping $G=0$ replaces $\rho$ by $\rho-Q/V$, which adds a uniform background. For a sheet of charge $\sigma$ per area with period $L$, $\rho_G=\sigma/L$ at $G=2\pi m/L$, and the energy per area is
\begin{equation}
E_{\rm bg}=\frac{L}{2}\sum_{G\ne0}\frac{4\pi}{\epsilon G^2}\frac{\sigma^2}{L^2}
=\frac{2\pi\sigma^2}{\epsilon L}\,2\,\frac{L^2}{4\pi^2}\,\frac{\pi^2}{6}=\frac{\pi\sigma^2L}{6\epsilon},
\label{bg}
\end{equation}
using $\sum m^{-2}=\pi^2/6$. It is finite but grows with $L$. Its curvature $d^2E_{\rm bg}/d\sigma^2=\pi L/3\epsilon$ is an inverse capacitance set by the cell, so minimising at fixed $\mu$ would give a charge that depends on $L$.

\subsection*{Mechanism: ions exchanged with a reservoir}

The field energy of a total charge $\rho_t$ can be written as
\begin{equation}
\max_\phi\int\Big[\rho_t\phi-\frac{\epsilon|\nabla\phi|^2}{8\pi}\Big],
\end{equation}
because stationarity gives Poisson's equation and the stationary value is $\frac12\int\rho_t\phi$. Along $\phi=$ const the integrand is linear with slope $\int\rho_t$, so the maximum is infinite unless the cell is neutral. The constant part of $\phi$ is the Lagrange multiplier of neutrality, and with nothing free to respond it is undetermined.

Now add an ideal 1:1 electrolyte in mean field, with concentrations $c_\pm$ and a reservoir at $c_0$. The grand energy density of each species is $k_BT[c\ln(c/c_0s)-c+c_0s]$, and $\rho_t=\rho+c_+-c_-$. The total is convex in $c_\pm$ and concave in $\phi$, so the minimum over $c_\pm$ may be taken first. With $u=\phi/k_BT$, setting the derivative $k_BT\ln(c_\pm/c_0s)\pm\phi$ to zero gives $c_\pm=c_0s\,e^{\mp u}$. Inserting this, the logarithm contributes $-(\pm\phi)c_\pm$, which cancels the coupling term, and $k_BTc_0s(1-e^{\mp u})$ remains. The sum over species gives
\begin{equation}
\rho_{\rm ion}=-2c_0s\sinh u,\qquad f_{\rm ion}=-2k_BTc_0s(\cosh u-1).
\end{equation}
For $|u|\ll1$, $\sinh u\to u$ and $\cosh u-1\to u^2/2$. With $\kappa^2=8\pi c_0/\epsilon_bk_BT$,
\begin{align}
\rho_{\rm ion}&=-\frac{\epsilon_b\kappa^2s\,\phi}{4\pi},\\
A_{\rm es}[\rho]&=\max_\phi\int\Big[\rho\phi-\frac{\epsilon|\nabla\phi|^2}{8\pi}-\frac{\epsilon_b\kappa^2s\,\phi^2}{8\pi}\Big].
\label{Aes}
\end{align}
Along a constant $\phi$ the functional is now a downward parabola. Stationarity gives
\begin{equation}
\hat A\phi=4\pi\rho,\qquad \hat A=-\nabla\!\cdot\!\epsilon\nabla+\epsilon_b\kappa^2s,
\label{PB}
\end{equation}
and the two quadratic terms equal $-\int\phi\hat A\phi/8\pi=-\frac12\int\rho\phi$, so $A_{\rm es}=\frac12\int\rho\phi$. This value includes the ionic entropy. Physically, raising $\phi$ everywhere expels cations and draws in anions, and this continues until the exchanged charge cancels $Q$.

\subsection*{Uniform medium}

For $s=1$ and $\epsilon=\epsilon_b$, Eq.~\eqref{PB} gives $\phi_G=4\pi\rho_G/\epsilon(G^2+\kappa^2)$, finite at $G=0$. For the sheet at $z=0$, $\phi''=\kappa^2\phi$ on $0<z<L$, and symmetry about $L/2$ selects $\phi=B\cosh\kappa(L/2-z)$. Half of the flux $4\pi\sigma$ leaves each side, so $-\epsilon\phi'(0^+)=\epsilon\kappa B\sinh(\kappa L/2)=2\pi\sigma$. Therefore
\begin{equation}
\phi=\frac{2\pi\sigma}{\epsilon\kappa}\frac{\cosh\kappa(L/2-z)}{\sinh(\kappa L/2)},\qquad
E=\tfrac12\sigma\phi(0)=\frac{\pi\sigma^2}{\epsilon\kappa}\coth\frac{\kappa L}{2}.
\end{equation}
For $\kappa L\gg1$, $\coth(\kappa L/2)\simeq1+2e^{-\kappa L}$, and $E$ converges exponentially to $\pi\sigma^2/\epsilon\kappa$. For $\kappa L\ll1$, $\coth x\simeq1/x+x/3$ gives
\begin{equation}
E\simeq\frac{2\pi\sigma^2}{\epsilon\kappa^2L}+\frac{\pi\sigma^2L}{6\epsilon}.
\end{equation}
The first term is the $G=0$ contribution and the second is Eq.~\eqref{bg}: the background is the limit in which the ion cloud is spread evenly over the cell and the cost of gathering it is discarded. Screening therefore regulates the divergence and does not abolish it. It returns as $1/\kappa^2$ at fixed $L$, and as $1/\kappa$ if $L\to\infty$ is taken first.

\subsection*{General cavity}

Ions are absent from the solute, so $\hat A$ is not diagonal in $G$. Let $\kappa>0$ and let $s$ be nonzero on a finite volume. Integration by parts gives
\begin{equation}
\langle\phi|\hat A|\phi\rangle=\int\big[\epsilon|\nabla\phi|^2+\epsilon_b\kappa^2s\,\phi^2\big]\ge0 .
\end{equation}
If this vanishes, $\epsilon\ge1$ forces $\phi$ to be a constant $c$, and then $c^2\int s=0$ forces $c=0$. An elliptic operator on a finite periodic cell has a discrete spectrum, so its lowest eigenvalue is attained by an eigenfunction and is positive. The constant trial function bounds it from above:
\begin{equation}
0<\lambda_{\min}\le\epsilon_b\kappa^2\bar s,\qquad \bar s=\frac1V\int s .
\label{bound}
\end{equation}
Equation \eqref{PB} thus has one solution for every $Q$, and $A_{\rm es}=2\pi\sum_j|\langle j|\rho\rangle|^2/\lambda_j\le2\pi\int\rho^2/\lambda_{\min}$ is finite. As $\kappa\to0$ the ionic term perturbs the nondegenerate null vector $V^{-1/2}$, so $\lambda_{\min}\to\epsilon_b\kappa^2\bar s$ to first order and $\langle0|\rho\rangle\to Q/\sqrt V$, while the other $\lambda_j$ stay above the gap of $\hat A_0$. Hence
\begin{equation}
A_{\rm es}\to\frac{2\pi Q^2}{\epsilon_b\kappa^2\int s}+O(\kappa^0).
\label{smallk}
\end{equation}
Integrating Eq.~\eqref{PB} over the cell now gives $\epsilon_b\kappa^2\int s\phi=4\pi Q$, that is
\begin{equation}
\int\rho_{\rm ion}=-Q .
\end{equation}
Neutrality is a consequence of the equation and holds in a cell of any size.

\subsection*{Where the zero lies}

Since $\hat A\cdot1=\epsilon_b\kappa^2s\neq0$, $\phi+c$ is not a solution. The origin was set when $c_\pm=c_0$ was assigned to $\phi=0$. The salt concentration fixes the sum of the two ionic chemical potentials. Shifting $\phi$ by $c$, the ionic electrochemical potentials by $\pm c$ and the electronic $\mu$ by $-c$ changes no density. The freedom has therefore been tied to a physical region: $\mu$ is measured from the potential of the bulk model electrolyte.

That region is reached exponentially. Take a slab symmetric about $z=0$ with charge $\sigma$ per face, and liquid from a sharp plane $z_s$ to $L/2$, of depth $d=L/2-z_s$. Gauss's law gives $-\epsilon_b\phi'(z_s)=4\pi\sigma$, and the matching used for the sheet yields
\begin{equation}
\phi(z_s)=\frac{4\pi\sigma}{\epsilon_b\kappa}\coth\kappa d,\qquad
\phi(L/2)=\frac{4\pi\sigma}{\epsilon_b\kappa\sinh\kappa d}.
\label{far}
\end{equation}
A lateral Fourier component $G_\parallel$ obeys $\phi''=(\kappa^2+G_\parallel^2)\phi$ where $s=1$ and decays faster.

Now let the liquid end after depth $d$ at a vacuum pocket centred on the cell boundary. In the pocket $\phi''=0$ and symmetry makes the field zero. Continuity of $\epsilon\phi'$ gives $\phi'=0$ at the liquid edge, the same condition as before, and $\phi$ is continuous, so the pocket sits at the second value in Eq.~\eqref{far}. This local linear liquid has no surface dipole, and its zero coincides with the vacuum next to it. A real liquid surface may carry a dipole that the model omits, so placing $\mu$ on an experimental electrode scale needs a calibration that is not made here. ``Absolute'' means that this zero does not depend on the cell, the slab thickness or the treatment of $G=0$; the value of $\mu$ measured from it can still vary with thickness in a thin slab.

\subsection*{Grand-canonical functional}

An orbital-free functional suffices, since the argument uses the electronic part only through its dependence on $n$. Take, per face,
\begin{equation}
A[n]=\int\Big[C_Fn^{5/3}+\lambda\frac{|\nabla n|^2}{8n}-C_xn^{4/3}\Big]+A_{\rm es},
\end{equation}
with $C_F=\frac3{10}(3\pi^2)^{2/3}$ and $C_x=\frac34(3/\pi)^{1/3}$. Equation \eqref{Aes} is stationary in $\phi$, so $\delta A_{\rm es}/\delta\rho=\phi$ and $\delta A_{\rm es}/\delta n=-\phi$. With $n=\psi^2$ the gradient term is $\frac\lambda2|\nabla\psi|^2$, and stationarity at fixed $N$ gives
\begin{equation}
-\tfrac\lambda2\nabla^2\psi+\big[\mu_{\rm int}(n)-\phi\big]\psi=\mu\psi,\qquad
\mu_{\rm int}=\tfrac53C_Fn^{2/3}-\tfrac43C_xn^{1/3}.
\label{euler}
\end{equation}
Deep in the liquid $\phi$ and $\mu_{\rm int}$ vanish, so $\psi\sim e^{-\sqrt{-2\mu/\lambda}\,z}$, and electrons are bound for $\mu<0$. Equation \eqref{euler} states $\delta A/\delta n=\mu$, so between neighbouring solutions $dA=\mu\int\delta n=\mu\,dN$. This derivative needs $A$ at non-neutral $N$, which exists because of Eq.~\eqref{bound}. For $\Omega=A-\mu N$, $d\Omega=-N\,d\mu$. The electrode potential against the bulk electrolyte is $U=-\mu$, and $\sigma=N_0-N$, so
\begin{equation}
C=\frac{d\sigma}{dU}=\frac{dN}{d\mu}=\frac1{A''(N)} .
\end{equation}
If $s$ depended on $n$, Eq.~\eqref{bound} would hold for each $n$ and Eq.~\eqref{euler} would gain terms from $\delta s/\delta n$, including those of cavitation and dispersion. For a fixed cavity these nonelectrostatic terms are constants and do not enter $\mu$.

\subsection*{Capacitance and cell-size error}

A minimum of $\Omega$ needs $A''>0$. Inside jellium of density $n_0$, put $n=n_0+\delta n\,e^{ikz}$ in Eq.~\eqref{euler}. Then $\delta\psi=\delta n/2\sqrt{n_0}$, the gradient term gives $\lambda k^2\delta n/4n_0$, and $\delta\phi=-4\pi\delta n/k^2$. A free mode satisfies
\begin{equation}
\frac{\lambda k^4}{4n_0}+\mu_{\rm int}'k^2+4\pi=0 .
\end{equation}
Since $\mu_{\rm int}=k_F^2/2-k_F/\pi$ with $k_F\propto n^{1/3}$, $n_0\mu_{\rm int}'=k_F^2/3-k_F/3\pi$, positive for $k_F>1/\pi$. All three terms are then positive for real $k$, no real root exists, and surface disturbances decay exponentially inward. In a thick slab $n(0)$ is unchanged on charging, and Eq.~\eqref{euler} at the centre gives $d\mu=-d\phi(0)$.

Let $g(z')$ be the potential at the centre due to unit sheets at $\pm z'$. The added electrons carry charge $-\delta n$, so $1/C=d\mu/dN=\langle g\rangle$, averaged over $\delta n/\delta N$. For $z'$ inside the cavity the field vanishes for $|z|<z'$ and $\epsilon|\phi'|=4\pi$ beyond, until ions absorb the flux. Define $X(z)=\int_0^zdz'/\epsilon$ and $X_s=X(L/2)-d/\epsilon_b$, the electrical position of the liquid edge with the smooth dielectric counted in full. Treating the ionic edge as sharp at $z_s$, the drop up to it is $4\pi[X_s-X(z')]$ and Eq.~\eqref{far} supplies the rest:
\begin{equation}
\frac1C=4\pi\big[X_s-\langle X\rangle\big]+\frac{4\pi}{\epsilon_b\kappa}\coth\kappa d .
\label{series}
\end{equation}
For a sheet slightly inside the liquid, the symmetry of $\hat A^{-1}$ gives $g=4\pi\cosh\kappa(L/2-z')/(\epsilon_b\kappa\sinh\kappa d)$. Its expansion is $4\pi\coth\kappa d/\epsilon_b\kappa-4\pi(z'-z_s)/\epsilon_b$, which Eq.~\eqref{series} reproduces because there $X-X_s=(z'-z_s)/\epsilon_b$. A cavity edge of width $w$ is neglected in the ionic term. For charge inside the cavity and a deep liquid, the potential near the edge per unit charge is $g(z)\simeq4\pi[1/\epsilon_b\kappa+X_s-X(z)]$. Replacing the sharp step $\theta(z-z_s)$ by $s$ changes $\hat A$ by $\epsilon_b\kappa^2(s-\theta)$, and hence $1/C$ to first order by $-(\epsilon_b\kappa^2/4\pi)\int(s-\theta)g^2\,dz$. Since $\int(s-\theta)\,dz=0$, the correction has one part linear and one part quadratic in $\kappa$, and both vanish as $w\to0$.

Equation \eqref{series} is a gap capacitor in series with a diffuse layer. It is positive while the excess charge sits inside the cavity, so $A(N)$ is locally convex. The exchange term is concave in $n$, and the solutions below are local minima of $\Omega$. As $\kappa\to0$, $\coth\kappa d\to1/\kappa d$ and $C\to\epsilon_b\kappa^2d/4\pi\to0$: without ions $N$ is pinned at $N_0$ and $\mu$ controls nothing. At fixed $\sigma$ the cell length shifts all interior potentials by the change of $\phi(z_s)$, and $\mu$ moves oppositely:
\begin{equation}
\mu(L)-\mu(\infty)=-\frac{4\pi\sigma}{\epsilon_b\kappa}(\coth\kappa d-1).
\label{size}
\end{equation}
For contrast, take the neutral slab without ions and with $G=0$ dropped. If the ions barely respond at zero charge, the density is the same and $\phi_{\rm drop}=\phi-I/(L/2)$, with $I=\int_0^{L/2}\phi\,dz$, because $\phi_{\rm drop}$ has zero mean. Equation \eqref{euler} then gives
\begin{equation}
\mu_{\rm drop}=\mu_{\rm PZC}+\frac{I}{L/2},
\label{drop}
\end{equation}
where PZC denotes the point of zero charge. The offset decays as $1/L$ and depends on the slab through $I$.

\subsection*{Range of the linearisation}

In a deep liquid with $x=\kappa(z-z_s)$ the full equation is $u''=\sinh u$. Multiplying by $u'$ and integrating from infinity gives $u'^2/2=\cosh u-1=2\sinh^2(u/2)$, so $u'=-2\sinh(u/2)$. The boundary condition is $-u'(0)=u_l\equiv4\pi\sigma/\epsilon_b\kappa k_BT$, the linear drop, and the Grahame relation follows:
\begin{equation}
u(0)=2\,{\rm arsinh}(u_l/2).
\end{equation}
For this sharp ionic edge linearisation is good for $u_l\lesssim1$. A smooth edge is more demanding: the potential rises steeply towards the solute, and $s\,e^{|u|}$ can be large where $s$ itself is tiny. A nonlinear model therefore needs an ionic cavity function that falls towards the solute faster than $e^{|u|}$ rises, so that $s\,e^{|u|}$ stays small there. The removal of the null vector does not rest on linearisation, since $-(\cosh u-1)$ is also strictly concave in a constant $\phi$.

\subsection*{Numbers}

The values are in the numerical output that follows this text, or follow from it by simple arithmetic. The parameters are round model values: $\epsilon_b=80$, $T=300$ K, so $k_BT=9.500\times10^{-4}$ Ha, and 1 mol/L, so $c_0=8.924\times10^{-5}$ bohr$^{-3}$. Then $\kappa^{-2}=80\times9.500\times10^{-4}/(8\pi\times8.924\times10^{-5})=33.89$ bohr$^2$ and $\kappa^{-1}=5.821$ bohr $=3.08$ \AA; at 0.1 mol/L it is 18.41 bohr.

\emph{Sheet.} For $\sigma=10^{-3}$ e/bohr$^2$ the explicit $G$ sums, tested against the closed forms, give $E_{\rm bg}=2.618\times10^{-7}$ and $5.236\times10^{-7}$ Ha/bohr$^2$ at $L=40$ and 80 bohr, a doubling. The screened values are $2.2908\times10^{-7}$ and $2.2860\times10^{-7}$, against $2.2860\times10^{-7}$ for the isolated sheet. The excess at $L=40$ is 0.21\% of the isolated value, equal to $2e^{-40/5.821}$.

\emph{Corrugated two-dimensional cavity.} With $\bar s=0.6667$, $\lambda_{\min}=0.338$ bohr$^{-2}$ at 1 mol/L. The upper bound $80\times0.6667/33.89=1.574$ is far from saturated, so first-order perturbation theory fails at this $\kappa$. With $\kappa$ reduced a thousandfold, $\lambda_{\min}$ and the energy equal their limits, Eqs.~\eqref{bound} and \eqref{smallk}, times 0.999999 and 1.00003. At $\kappa=0$ the tests confirm a zero eigenvalue and solvability for a neutral charge but not for a charged one.

\emph{Neutrality and the pocket.} A collocation solution of the planar problem, whose discretisation does not conserve flux by construction, gives an ionic charge of $-1$ per unit solute charge within the tested $10^{-5}$. For $10^{-3}$ e/bohr$^2$ per face and $\kappa d=6.871$ the vacuum pocket lies at $1.85\times10^{-6}$ Ha/e, 2.5\% below the sharp-edge value $1.90\times10^{-6}$.

\emph{Slab.} The jellium has $r_s=3$ bohr ($n_0=0.008842$ bohr$^{-3}$), half-width $a=12$ bohr, $N_0=0.106103$ bohr$^{-2}$ and $\lambda=1$. The cavity is $s=\frac12{\rm erfc}[(z_s-z)/w\sqrt2]$ with $z_s=17$ bohr and $w=0.5$ bohr, and $L=114$ bohr, $d=40$ bohr. The model omits correlation, orbitals, ion size, dielectric saturation and the response of the cavity, so its numbers describe no particular metal. At zero charge
\begin{equation}
\mu_{\rm PZC}=-0.1210\ {\rm Ha}=-3.29\ {\rm eV}.
\end{equation}
It changes by $-2\times10^{-7}$ eV for $a=16$ bohr, by $2\times10^{-5}$ eV on halving the grid step (in a cell of 94 bohr), and by $-1.2\times10^{-4}$ eV at 0.1 mol/L. The last shift is small but not zero. The salt enters only through the term $\epsilon_b\kappa^2s\phi$, and without ions the potential of a neutral slab, measured from its far value, vanishes beyond its charge. The shift is therefore the ionic response to the potential where the electron tail overlaps the cavity edge.

Without ions, $I=1.620$ Ha bohr/e gives $-0.12096+1.6198/37=-0.0772$ Ha at $L=74$ bohr and $-0.12096+1.6198/57=-0.0925$ Ha at $L=114$ bohr. The self-consistent values are $-2.100$ and $-2.518$ eV, within about $10^{-4}$ eV of Eq.~\eqref{drop}. They differ from each other by 0.42 eV, and the larger cell is still 0.77 eV above $\mu_{\rm PZC}$.

\emph{Capacitance at zero charge.} Measured from the jellium edge, $X_s-a=3.9278$ bohr and $\langle X\rangle-a=1.7291$ bohr. The first is 1.07 bohr short of the nominal gap of 5 bohr because $\epsilon$ already exceeds unity substantially where $s$ is of order $1/\epsilon_b$. The second is below the geometric centroid, 1.949 bohr, because $X(z)<z$ where $\epsilon>1$ and part of the excess charge lies there. The gap term is $4\pi\times2.1987=27.630$ bohr and the diffuse term $4\pi\times5.821/80=0.914$ bohr. Their sum, 28.545 bohr, exceeds the self-consistent $1/C=28.517$ bohr by 0.027 bohr, or 0.1\% of it, and $C=7.37\ \mu$F/cm$^2$. The sum neglects the smooth ionic edge. At 0.1 mol/L, $\kappa d=2.173$, the diffuse term is $2.892\times1.0263=2.968$ bohr and $C=6.87\ \mu$F/cm$^2$. The change of $1/C$ is 2.071 bohr against 2.053 from Eq.~\eqref{series}, a difference of 0.018. The discrepancy has thus fallen from 0.027 to 0.010 bohr, the direction expected if it comes from the smooth ionic edge.

\emph{Charged state.} Setting $\mu=\mu_{\rm PZC}-0.5$ eV $=-0.139331$ Ha and minimising $\Omega$ gives $N=0.105500$ bohr$^{-2}$, or $\sigma=6.03\times10^{-4}$ e/bohr$^2=3.45\ \mu$C/cm$^2$ per face. Finite differences of separately computed fixed-$N$ energies give $dA/dN=-0.139331$ Ha, and $-d\Omega/d\mu=0.105500$ bohr$^{-2}$; both identities are tested to $10^{-6}$. The curvature $A''=32.34$ bohr agrees with $1/C=32.34$ bohr. The capacitance has fallen to $6.50\ \mu$F/cm$^2$, and the mean value $3.452/0.5=6.90$ lies between the two ends. The linear diffuse term does not depend on $\sigma$, so if Eq.~\eqref{series} holds here as well, $\langle X\rangle$ has moved inward by $(32.34-28.52)/4\pi=0.30$ bohr.

The diffuse drop is $0.9144\times6.034\times10^{-4}=5.52\times10^{-4}$ Ha/e, which is $0.581\,k_BT/e$ or 15 mV, 3\% of the applied 0.5 V. For a sharp ionic edge the nonlinear drop is $2\,{\rm arsinh}(0.2904)=0.573\,k_BT/e$, so there linearisation overestimates it by 0.2 mV, 1.4\% of the drop. This is not an error estimate for the smooth cavity used here. Towards the slab $\phi$ reaches many $k_BT/e$ while $s$ is small but not zero, and Boltzmann factors would draw anions through the edge into the slab. The slab results are therefore results of the linear model. At the cell boundary $\phi=1.1\times10^{-6}$ Ha/e. Shrinking the cell to $L=54$ bohr gives $d=10$ bohr, $\kappa d=1.718$ and $\coth\kappa d-1=0.0666$. Equation \eqref{size} predicts $-15.0\ {\rm meV}\times0.0666=-1.00$ meV, and the self-consistent shift is $-1.03$ meV, 3\% larger in magnitude. Roughly halving the cell of the charged, screened slab moves $\mu$ by 1 meV, whereas a smaller change of cell moved the neutral slab in the dropped gauge by 0.42 eV.

\section*{Calculated quantities}
\begin{verbatim}
eps_b=80.0, T=300.0 K, rs=3.0 bohr, lambda=1.0, a=12.0 bohr, gap=5.0 bohr, w=0.5 bohr
kT: 0.000950043 Ha
c0 (1 M): 8.92389e-05 bohr^-3
Debye length 1 M: 5.8213 bohr
Debye length 1 M: 3.0805 angstrom
Debye length 0.1 M: 18.4086 bohr
sheet charge: 0.001 e/bohr^2
L=40 bohr: E screened 2.290763e-07, E background 2.617993e-07 Ha/bohr^2
L=80 bohr: E screened 2.286021e-07, E background 5.235986e-07 Ha/bohr^2
isolated screened sheet energy: 2.28602e-07 Ha/bohr^2
2D cavity 1 M: lambda_min 0.33800, bound 1.57383 bohr^-2, mean s 0.6667
2D cavity kappa/1000: lambda ratio 0.999999, energy ratio 1.000029 (dimensionless)
ion charge / solute charge: -1 (dimensionless)
vacuum pocket phi (1e-3 e/bohr^2 per face): grid 1.8490e-06, formula 1.8967e-06 Ha/e
n0 0.008842 bohr^-3, L 114 bohr, d 40 bohr, kappa d 6.8713, N0 0.106103 bohr^-2
mu_PZC: -0.120957 Ha = -3.2914 eV
mu_PZC change, a=16 bohr: -2.41367e-07 eV
mu_PZC change, 0.1 M: -0.000123965 eV
mu_PZC change, grid 0.1 -> 0.05 bohr: 1.89155e-05 eV
integral of phi over half cell at PZC: 1.61979 Ha bohr/e
no ions, G=0 dropped, L=74 bohr: mu -2.1002 eV, predicted -2.1001 eV
no ions, G=0 dropped, L=114 bohr: mu -2.5182 eV, predicted -2.5181 eV
excess-charge centroid outside edge: 1.9488 bohr
X_s - a 3.9278 bohr, <X> - a 1.7291 bohr
1/C terms: gap 27.6301, diffuse 1 M 0.9144, diffuse 0.1 M 2.9675 bohr
1/C at PZC 1 M: numerical 28.5173, series 28.5445 bohr
1/C(0.1 M)-1/C(1 M): numerical 2.0707, formula 2.0531 bohr
C at PZC: 1 M 7.373, 0.1 M 6.874 uF/cm^2
mu set -0.139331 Ha = -3.7914 eV, dA/dN -0.139331 Ha
sigma per face 6.03375e-04 e/bohr^2 = 3.452 uC/cm^2
N 0.105500, -dOmega/dmu 0.105500 bohr^-2
d2A/dN2 32.3377, 1/C 32.3383 bohr, C 6.502 uF/cm^2
phi at cell boundary: 1.12427e-06 Ha/e
mu(L=54)-mu(L=114 bohr) at fixed sigma: -1.0298e-03, formula -9.9913e-04 eV
diffuse drop: linear 0.5807, nonlinear 0.5729 kT/e
linearisation error of the drop: 0.203321 mV
\end{verbatim}
